# Why coupling signs decide a transmission zero between two contact levels: a numerical check

```python
"""
Result under test: two eigenorbitals (energies e1 < e2) bridge two one-channel
leads with real couplings l_i (left) and r_i (right), products p_i = l_i*r_i.
The transmission T vanishes at E0 = e1 + (e2-e1)*p1/(p1+p2): between the levels
if p1*p2 > 0, outside them if p1*p2 < 0.
Leads: chains with hopping -t0, E = -2*t0*cos(k). Energies are in eV.
F = sum p_i/(E-e_i) is the effective hopping between the lead ends.
The reference T comes from solving the lattice scattering equations directly.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import minimize_scalar

t0 = 2.0
levels = np.array([-0.20, 0.20])
left = np.array([0.30, 0.20])
right_same = np.array([0.20, 0.20])
right_opp = np.array([0.20, -0.20])
gap = levels[1] - levels[0]


def scatter(E, H, l, R, w=0.0):
    """Reflection and transmission amplitudes from the lattice equations.
    R has one row per right channel; w is a direct hop to channel 0."""
    R = np.atleast_2d(R)
    n, m = len(l), len(R)
    k = np.arccos(-E / (2 * t0))
    out = np.exp(1j * k)
    M = np.zeros((1 + n + m, 1 + n + m), complex)
    rhs = np.zeros(1 + n + m, complex)
    M[0, 0] = E + t0 * out
    M[0, 1:1 + n] = -l
    M[0, 1 + n] = -w
    rhs[0] = -E - t0 / out
    M[1:1 + n, 0] = -np.conj(l)
    M[1:1 + n, 1:1 + n] = E * np.eye(n) - H
    M[1:1 + n, 1 + n:] = -np.conj(R).T
    rhs[1:1 + n] = np.conj(l)
    M[1 + n:, 1:1 + n] = -R
    M[1 + n:, 1 + n:] = (E + t0 * out) * np.eye(m)
    M[1 + n, 0] = -w
    rhs[1 + n] = w
    x = np.linalg.solve(M, rhs)
    return x[0], x[1 + n:]


def T_wave(E, H, l, R, w=0.0):
    return float(np.sum(np.abs(scatter(E, H, l, R, w)[1])**2))


def hop(E, e, l, r):
    return np.sum(l * r / (E - e))


def T_formula(E, e, l, r):
    k = np.arccos(-E / (2 * t0))
    inv_g = -t0 * np.exp(-1j * k)
    F = hop(E, e, l, r)
    a, b = hop(E, e, l, l), hop(E, e, r, r)
    return (2 * t0 * np.sin(k) * F)**2 / abs((inv_g - a) * (inv_g - b) - F**2)**2


def zero_formula(e, l, r):
    p = l * r
    return e[0] + (e[1] - e[0]) * p[0] / (p[0] + p[1])


def find_min(func, lo, hi, n=401):
    """Grid scan followed by local refinement of the lowest point."""
    grid = np.linspace(lo, hi, n)
    j = int(np.argmin([func(E) for E in grid]))
    a, b = grid[max(j - 2, 0)], grid[min(j + 2, n - 1)]
    res = minimize_scalar(func, bounds=(a, b), method="bounded",
                          options={"xatol": 1e-11})
    return res.x, res.fun


H0 = np.diag(levels)
same = lambda E: T_wave(E, H0, left, right_same)
opp = lambda E: T_wave(E, H0, left, right_opp)

# Eliminated formula against direct scattering; current conservation
for r in (right_same, right_opp):
    for E in np.linspace(-3.7, 3.7, 60):
        refl, trans = scatter(E, H0, left, r)
        assert abs(abs(refl)**2 + abs(trans[0])**2 - 1) < 1e-10
        assert abs(abs(trans[0])**2 - T_formula(E, levels, left, r)) < 1e-10

# Finite transmission exactly at the lower level
for r in (right_same, right_opp):
    k = np.arccos(-levels[0] / (2 * t0))
    inv_g = -t0 * np.exp(-1j * k)
    cross = left[0] * r[1] - left[1] * r[0]
    num = (2 * t0 * np.sin(k) * left[0] * r[0] * gap)**2
    den = abs((left[0]**2 + r[0]**2) * gap * inv_g + cross**2)**2
    assert abs(num / den - T_wave(levels[0], H0, left, r)) < 1e-10

# Zeros of the example found numerically
E_same, T_same_min = find_min(same, *levels)
E_opp, T_opp_zero = find_min(opp, 0.3, 3.0)
assert T_same_min < 1e-12 and abs(E_same - zero_formula(levels, left, right_same)) < 1e-6
assert T_opp_zero < 1e-12 and abs(E_opp - zero_formula(levels, left, right_opp)) < 1e-5
inside = np.linspace(*levels, 2001)
T_opp_inside = np.array([opp(E) for E in inside])
assert T_opp_inside.min() > 1e-3

# Equal and opposite products: no zero at any energy well inside the band
l_eq = np.array([0.2, 0.2])
assert min(T_wave(E, H0, l_eq, right_opp) for E in np.linspace(-3, 3, 1500)) > 1e-7

# Sign rule for random parameters
rng = np.random.default_rng(4)
for trial in range(40):
    e = np.array([0.0, rng.uniform(0.2, 1.0)]) - 0.3
    l = rng.uniform(0.1, 0.4, 2) * rng.choice([-1, 1], 2)
    r = rng.uniform(0.1, 0.4, 2) * rng.choice([-1, 1], 2)
    f = lambda E: T_wave(E, np.diag(e), l, r)
    Emin, Tmin = find_min(f, e[0], e[1])
    if np.prod(l * r) > 0:
        assert Tmin < 1e-9 and abs(Emin - zero_formula(e, l, r)) < 1e-6
    else:
        assert Tmin > 1e-5
        E0 = zero_formula(e, l, r)
        weaker = int(np.argmin(abs(l * r)))
        assert (E0 > e[1]) if weaker == 1 else (E0 < e[0])
        if abs(E0) < 3.5:
            assert f(E0) < 1e-15

# Lower bound on the effective hopping for opposite signs
p_abs = abs(left * right_opp)
F_bound = np.sum(np.sqrt(p_abs))**2 / gap
F_scan = min(abs(hop(E, levels, left, right_opp)) for E in inside[1:-1])
assert abs(F_scan - F_bound) < 1e-5

# Local sites: series pair and side-attached site, site energies 0
H_pair = np.array([[0.0, 0.2], [0.2, 0.0]])
e_pair, U_pair = np.linalg.eigh(H_pair)
site_a, site_b = np.array([0.3, 0.0]), np.array([0.0, 0.3])
p_series = (U_pair.T @ site_a) * (U_pair.T @ site_b)
p_side = (U_pair.T @ site_a)**2
T_series_min = min(T_wave(E, H_pair, site_a, site_b)
                   for E in np.linspace(*e_pair, 401))
E_side, T_side = find_min(lambda E: T_wave(E, H_pair, site_a, site_a), *e_pair)
assert np.prod(p_series) < 0 and T_series_min > 1e-3
assert np.prod(p_side) > 0 and T_side < 1e-12 and abs(E_side) < 1e-6


# Direct lead-to-lead hopping w: zeros solve w + F = 0
def zeros_inside(w, r):
    p = left * r
    poly = [w, -w * levels.sum() + p.sum(),
            w * levels.prod() - p[0] * levels[1] - p[1] * levels[0]]
    z = np.roots(poly)
    z = z[abs(z.imag) < 1e-12].real
    return [x for x in z if levels[0] < x < levels[1]]


for w in (-0.7, -0.3, 0.3, 0.7):
    zs, zo = zeros_inside(w, right_same), zeros_inside(w, right_opp)
    assert len(zs) == 1 and len(zo) == (2 if -w > F_bound else 0)
    for r, zz in ((right_same, zs), (right_opp, zo)):
        assert all(T_wave(z, H0, left, r, w) < 1e-18 for z in zz)
        if not zz:
            assert min(T_wave(E, H0, left, r, w) for E in inside[::5]) > 1e-4

# Direct tunnelling through silicon at midgap, two-band decay (rough inputs).
# Only the exponential factor is kept: matching at the interfaces can raise T
# up to about fourfold and so double w.
Eg, mass, thick = 1.1, 0.2, 2.0
kappa = np.sqrt(2 * mass * const.m_e * Eg / 4 * const.e) / const.hbar * 1e-9
T_direct = np.exp(-2 * kappa * thick)
w_direct = t0 * np.sqrt(T_direct) / 2
none = np.zeros(2)
# the weak-link relation leaves out terms of relative size 2*(w/t0)**2
assert abs(T_wave(0.0, H0, none, none, w_direct) / T_direct - 1) < 0.01
z_plus = zeros_inside(w_direct, right_same)[0]
z_minus = zeros_inside(-w_direct, right_same)[0]
assert w_direct < F_bound

# Loop phase of 90 degrees fills the zero
right_phase = right_same * np.array([1, 1j])
T_phase = find_min(lambda E: T_wave(E, H0, left, right_phase), *levels)[1]
assert T_phase > 1e-3

# Weak second right channel fills the zero
two_channels = np.array([right_same, [0.05, -0.05]])
T_second = T_wave(E_same, H0, left, two_channels)
assert find_min(lambda E: T_wave(E, H0, left, two_channels), *levels)[1] > 1e-4


# Dephasing by a voltage probe of width gamma on each orbital
def T_dephased(E, r, gamma):
    g = -np.exp(1j * np.arccos(-E / (2 * t0))) / t0
    width = -2 * g.imag
    G = np.linalg.inv((E + 0.5j * gamma) * np.eye(2) - H0
                      - g * np.outer(left, left) - g * np.outer(r, r))
    TL = width * gamma * abs(left @ G)**2
    TR = width * gamma * abs(G @ r)**2
    P = gamma**2 * abs(G)**2
    np.fill_diagonal(P, 0)
    W = np.diag(TL + TR + P.sum(axis=1)) - P
    return width**2 * abs(left @ G @ r)**2 + TL @ np.linalg.solve(W, TR)


for E in (E_same, 0.1):
    for r, f in ((right_same, same), (right_opp, opp)):
        assert abs(T_dephased(E, r, 1e-9) - f(E)) < 1e-6
tau = 1e-13
gamma = const.hbar / tau / const.e
T_deph_same = T_dephased(E_same, right_same, gamma)
T_deph_opp = T_dephased(E_same, right_opp, gamma)
assert T_deph_same > 1e-5

# Thermal average at 300 K with the Fermi level at the same-sign zero
temp = 300.0
kT = const.k * temp / const.e
G_unit = 2 * const.e**2 / const.h * 1e6
x = np.linspace(-25, 25, 1001)
weight = 0.25 / np.cosh(x / 2)**2 * (x[1] - x[0])
assert abs(weight.sum() - 1) < 1e-8
avg_same = sum(q * same(E_same + kT * y) for q, y in zip(weight, x))
avg_opp = sum(q * opp(E_same + kT * y) for q, y in zip(weight, x))
assert avg_opp > avg_same > 0

# Charging energy at 1 nm in silicon (rough permittivity), static level shift
eps_r, radius = 11.7, 1.0
charging = const.e / (4 * np.pi * const.epsilon_0 * eps_r * radius * 1e-9)
shifted = levels + np.array([0.0, charging])
E_shift = find_min(lambda E: T_wave(E, np.diag(shifted), left, right_same),
                   *shifted)[0]
assert abs(E_shift - zero_formula(shifted, left, right_same)) < 1e-6
widths = 2 * (left**2 + right_same**2) / t0

print(f"lead hopping: {t0:.2f} eV; levels: {levels[0]:.2f}, {levels[1]:.2f} eV")
print(f"left couplings: {left[0]:.2f}, {left[1]:.2f} eV")
for name, r in (("same", right_same), ("opposite", right_opp)):
    p = left * r
    print(f"{name}: right couplings {r[0]:.2f}, {r[1]:.2f} eV")
    print(f"{name}: products {p[0]:.3f}, {p[1]:.3f} eV^2")
    c = p / (E_same - levels)
    print(f"{name}: path terms at {E_same:.3f} eV: {c[0]:.3f}, {c[1]:.3f} eV")
print(f"level widths at band centre: {widths[0]:.3f}, {widths[1]:.3f} eV")
print(f"zero, same signs (found numerically): {E_same:.4f} eV")
print(f"zero, opposite signs (found numerically): {E_opp:.4f} eV")
for E in (levels[0], -0.10, E_same, 0.10, levels[1]):
    print(f"T at {E:.2f} eV: same {abs(same(E)):.4f}, opposite {opp(E):.4f}")
j = int(np.argmin(T_opp_inside))
print(f"opposite: least T between levels {T_opp_inside[j]:.4f} at {inside[j]:.3f} eV")
print(f"opposite: least |F| between levels: {F_bound:.4f} eV")
print(f"series pair: levels {e_pair[0]:.2f}, {e_pair[1]:.2f} eV")
print(f"series pair: products {p_series[0]:.3f}, {p_series[1]:.3f} eV^2")
print(f"series pair: least T between levels {T_series_min:.4f}")
print(f"side site: products {p_side[0]:.3f}, {p_side[1]:.3f} eV^2")
print(f"side site: zero at {abs(E_side):.4f} eV")
print(f"temperature: {temp:.0f} K; kT: {kT:.5f} eV")
print(f"conductance unit 2e^2/h: {G_unit:.3f} uS")
print(f"thermal mean T: same {avg_same:.4f}, opposite {avg_opp:.4f}")
print(f"300 K conductance, same signs: {G_unit * avg_same:.3f} uS")
print(f"300 K conductance, opposite signs: {G_unit * avg_opp:.3f} uS")
print(f"silicon inputs: gap {Eg:.1f} eV, mass {mass:.1f} m_e, layer {thick:.1f} nm")
print(f"midgap decay constant: {kappa:.3f} 1/nm; direct T: {T_direct:.5f}")
print(f"direct hopping w: {w_direct:.4f} eV")
print(f"same-sign zero with +w: {z_plus:.4f} eV; with -w: {z_minus:.4f} eV")
print(f"least T between levels with 90 degree loop phase: {T_phase:.4f}")
print(f"second channel couplings: {two_channels[1, 0]:.2f}, {two_channels[1, 1]:.2f} eV")
print(f"T at same-sign zero with second channel: {T_second:.4f}")
print(f"dephasing time: {tau * 1e12:.1f} ps; probe width: {gamma:.5f} eV")
print(f"T at {E_same:.2f} eV, dephased: same {T_deph_same:.4f}, opposite {T_deph_opp:.4f}")
print(f"charging inputs: permittivity {eps_r:.1f}, radius {radius:.1f} nm")
print(f"charging energy: {charging:.4f} eV")
print(f"same-sign zero if upper level rises by that: {E_shift:.4f} eV")
print("no test failed")
```

It prints:

```
lead hopping: 2.00 eV; levels: -0.20, 0.20 eV
left couplings: 0.30, 0.20 eV
same: right couplings 0.20, 0.20 eV
same: products 0.060, 0.040 eV^2
same: path terms at 0.040 eV: 0.250, -0.250 eV
opposite: right couplings 0.20, -0.20 eV
opposite: products 0.060, -0.040 eV^2
opposite: path terms at 0.040 eV: 0.250, 0.250 eV
level widths at band centre: 0.130, 0.080 eV
zero, same signs (found numerically): 0.0400 eV
zero, opposite signs (found numerically): 1.0000 eV
T at -0.20 eV: same 0.8503, opposite 0.8503
T at -0.10 eV: same 0.1675, opposite 0.3671
T at 0.04 eV: same 0.0000, opposite 0.2203
T at 0.10 eV: same 0.0381, opposite 0.2960
T at 0.20 eV: same 0.9981, opposite 0.9888
opposite: least T between levels 0.2158 at 0.018 eV
opposite: least |F| between levels: 0.4949 eV
series pair: levels -0.20, 0.20 eV
series pair: products -0.045, 0.045 eV^2
series pair: least T between levels 0.1835
side site: products 0.045, 0.045 eV^2
side site: zero at 0.0000 eV
temperature: 300 K; kT: 0.02585 eV
conductance unit 2e^2/h: 77.481 uS
thermal mean T: same 0.0259, opposite 0.2499
300 K conductance, same signs: 2.004 uS
300 K conductance, opposite signs: 19.360 uS
silicon inputs: gap 1.1 eV, mass 0.2 m_e, layer 2.0 nm
midgap decay constant: 1.201 1/nm; direct T: 0.00818
direct hopping w: 0.0904 eV
same-sign zero with +w: 0.0715 eV; with -w: 0.0038 eV
least T between levels with 90 degree loop phase: 0.1153
second channel couplings: 0.05, -0.05 eV
T at same-sign zero with second channel: 0.0154
dephasing time: 0.1 ps; probe width: 0.00658 eV
T at 0.04 eV, dephased: same 0.0082, opposite 0.2244
charging inputs: permittivity 11.7, radius 1.0 nm
charging energy: 0.1231 eV
same-sign zero if upper level rises by that: 0.1138 eV
no test failed
```
